# Mean charge and width of the Saha charge-state distribution in a tin source plasma

## Conventions and claim

I write $T$ for the electron temperature in energy units, so $T$ stands for $k_BT$. The charge state $z$ runs from the neutral atom, $z=0$, to the bare nucleus, $z=Z$. The energy $I(z)$ takes an ion from charge $z$ to charge $z+1$, ground state to ground state. It therefore belongs to a step of the ladder, and its argument is the charge at the lower end of that step.

Each charge state has an internal partition function $U_z$, counted from its own ground state. I take the ratio $G=U_{z+1}/U_z$ to be the same for all steps and come back to a varying ratio at the end. The electrons have density $n_e$ and thermal wavelength

$$\Lambda=\frac{h}{\sqrt{2\pi m_eT}} .$$

One logarithm collects the electron density, the thermal wavelength and $G$:

$$L=\ln\frac{2G}{n_e\Lambda^3}.$$

Let $z_*$ be the real number that solves $I(z_*)=TL$, and let $D=I'(z_*)>0$ be the slope of the ladder there. I want to show that the fractions $p_z=n_z/n_i$, with $n_i$ the total density of atoms and ions, follow a Gaussian in $z$ with

$$\boxed{\;\bar z\simeq z_*+\tfrac12,\qquad \sigma^2\simeq\frac{T}{D}\;}$$

Equivalently, $I(\bar z-\tfrac12)=TL$. The half charge appears because $I(z)$ labels a step by its lower end, while the distribution is centred on the middle of the step at which the populations balance.

## A model plasma for the numbers

I use a model of the plasma in a tin source. It has the nuclear charge of tin, $Z=$ 50, and a smooth model ladder in place of tin's ionisation energies:

$$I(z)=A_0+A_1z+\tfrac12\kappa z^2 .$$

The assumed coefficients are $A_0=$ 8 eV, $A_1=$ 16 eV and $\kappa=$ 1.5 eV, and the assumed partition-function ratio is $G=$ 1.5. The given conditions are $T=$ 30 eV and $n_e=$ 10¹⁹ cm$^{-3}$. All numbers below are results of this model.

The conditions give $n_e\Lambda^3=$ 2.02 × 10⁻⁵, which is far below one, so the electrons are non-degenerate; I treat them as an ideal gas. They also give $L=$ 11.91 and $TL=$ 357.3 eV. The positive root of $I(z_*)=TL$ is

$$z_*=\frac{-A_1+\sqrt{A_1^2+2\kappa(TL-A_0)}}{\kappa},$$

which is 13.407, with slope $D=A_1+\kappa z_*=$ 36.11 eV. The claim then predicts a mean charge of 13.907, a variance of 0.8308 and a standard deviation of 0.911.

## Route 1: climbing the ladder of Saha ratios

### The ratio of neighbours

I start from the Saha equation for neighbouring charge states in local thermodynamic equilibrium:

$$\frac{n_{z+1}n_e}{n_z}=\frac{2}{\Lambda^3}\,G\,e^{-I(z)/T}.$$

Its logarithm is

$$u(z)\equiv\ln\frac{p_{z+1}}{p_z}=L-\frac{I(z)}{T}.$$

For a rising ladder, $u$ is positive below $z_*$ and negative above it. The populations grow on every step that starts below $z_*$ and fall on every step that starts above it. If $z_*$ is not an integer, the most populated state is thus the integer between $z_*$ and $z_*+1$. The midpoint of that interval is $z_*+\frac12$, which already suggests where the centre lies.

### From differences to a derivative

To get the shape I look for a smooth function $\phi(y)$ that equals $\ln p_z$ at the integers. It has to satisfy

$$\phi(z+1)-\phi(z)=u(z).$$

I expand both terms on the left about the midpoint $y=z+\frac12$. The even derivatives cancel, and

$$\phi'(y)+\frac{1}{24}\phi'''(y)+\dots=u\!\left(y-\tfrac12\right).$$

Near the centre I keep the ladder to second order:

$$I(z)=TL+D(z-z_*)+\tfrac12\kappa(z-z_*)^2 .$$

For the model ladder this is an identity. In general $\kappa$ means $I''(z_*)$. With a quadratic $u$, a cubic $\phi$ solves the difference equation. Its fifth and higher derivatives vanish, so the series stops after the term shown. Two differentiations give $\phi'''=u''=-\kappa/T$.

Now I set $x=y-z_*-\frac12$. The argument of $u$ is $y-\frac12=z_*+x$, and therefore

$$\phi'=-\frac{Dx}{T}-\frac{\kappa x^2}{2T}+\frac{\kappa}{24T}.$$

Integration over $x$ gives

$$\phi=\text{const}-\frac{D}{2T}x^2-\frac{\kappa}{6T}x^3+\frac{\kappa}{24T}x .$$

### Reading off the Gaussian

For a straight ladder, $\kappa=0$, the populations are samples of a Gaussian at the integers:

$$p_z\propto\exp\!\left[-\frac{D}{2T}\left(z-z_*-\tfrac12\right)^2\right].$$

The coefficient of the square is $1/(2\sigma^2)$, so $\sigma^2=T/D$. Replacing the sums over $z$ by integrals, I find the mean $z_*+\frac12$ and the variance $T/D$. This is the boxed result.

### What curvature does

The curvature terms in $\phi$ are odd in $x$. To first order in $\kappa$ they leave the normalisation and the second moment unchanged and shift the mean by

$$\langle x\rangle=\frac{\kappa}{24T}\langle x^2\rangle_0-\frac{\kappa}{6T}\langle x^4\rangle_0 ,$$

where the subscript marks an average over the Gaussian. With $\langle x^2\rangle_0=\sigma^2$ and $\langle x^4\rangle_0=3\sigma^4$ this becomes

$$\langle x\rangle=\frac{\kappa}{24D}-\frac{\kappa T}{2D^2}.$$

In the model the two terms are 0.00173 and −0.0173. The cubic term in the exponent, taken at one standard deviation, has the size

$$\frac{\kappa\sigma^3}{6T}=\frac{\kappa}{6D}\sqrt{\frac{T}{D}},$$

which is 0.00631 here. The smallness of this number is what "smooth ladder" has to mean for the core of the distribution to be nearly Gaussian.

## Route 2: one ion in an electron reservoir

### The grand sum

The second derivation starts from the Gibbs distribution. I consider one ion that exchanges energy and electrons with the free-electron gas. At charge $z$ it holds $Z-z$ electrons, and its ground-state energy above that of the neutral atom is

$$E_z=\sum_{k=0}^{z-1}I(k).$$

With $\mu$ the chemical potential of the electrons, the Gibbs weight of charge $z$ is proportional to $U_z\,e^{-(E_z+\mu z)/T}$. I drop the small change of the ion's mass with $z$, so the factor for its centre-of-mass motion is common to all $z$. A classical ideal gas of electrons with two spin states obeys $n_e\Lambda^3=2e^{\mu/T}$. Since $U_z=U_0G^z$, the weight becomes

$$U_0\,e^{Lz-E_z/T}.$$

For this route I replace the ladder by its tangent at $z_*$, $I(k)=I_0+Dk$. Then $E_z=I_0z+\frac12Dz(z-1)$. I introduce two pure numbers,

$$a=\frac DT,\qquad \lambda=L-\frac{I_0}{T}.$$

The condition $I(z_*)=TL$ now reads $\lambda=az_*$. I also let $z$ run over all integers and define

$$\Xi(\lambda)=\sum_{z=-\infty}^{\infty}e^{\lambda z-az(z-1)/2}.$$

In the model the added states, those below $0$ and above $Z$, carry a fraction 3.6 × 10⁻⁵⁹ of the total weight.

### Mean and variance as derivatives

Each derivative with respect to $\lambda$ brings down a factor $z$, so

$$\bar z=\frac{d\ln\Xi}{d\lambda},\qquad V=\overline{z^2}-\bar z^{\,2}=\frac{d\bar z}{d\lambda}.$$

The variance is thus the response of the mean to $\lambda$ at fixed $a$.

### Shifting the ladder by one charge

I replace the summation index $z$ by $z+1$. The exponent becomes

$$\lambda(z+1)-\frac a2z(z+1)=\lambda+(\lambda-a)z-\frac a2z(z-1),$$

and because the sum runs over all integers,

$$\Xi(\lambda)=e^{\lambda}\,\Xi(\lambda-a).$$

The logarithm of this identity is

$$\int_{\lambda-a}^{\lambda}\bar z(\lambda')\,d\lambda'=\lambda .$$

The average of $\bar z$ over the interval is $\lambda/a$. The interval has its centre at $\lambda_c=\lambda-a/2$, so in terms of that centre

$$\langle\bar z\rangle=\frac{\lambda_c}{a}+\frac12 .$$

This is $z_*+\frac12$ evaluated at the centre of the interval. Differentiating the logarithm of the shift identity gives

$$\bar z(\lambda)-\bar z(\lambda-a)=1,$$

so the mean charge rises by one whenever $\lambda$ rises by $a$. The average slope of $\bar z$ is $1/a$, and since the slope is the variance,

$$\langle V\rangle=\frac1a=\frac TD .$$

For the infinite straight ladder these two averages hold at any width, even when the ions sit almost entirely in one charge state.

### From averages to values at each $\lambda$

It remains to see how far $\bar z$ and $V$ swing about their averages. I set $c=\lambda/a+\frac12=z_*+\frac12$ and complete the square:

$$\Xi=e^{ac^2/2}P(c),\qquad P(c)=\sum_{z}e^{-a(z-c)^2/2}.$$

The function $P$ has period one. In its Fourier coefficients the sum over $z$ joins the unit intervals into the whole line:

$$\int_0^1P(c)\,e^{-2\pi ikc}dc=\int_{-\infty}^{\infty}e^{-ac^2/2-2\pi ikc}dc=\sqrt{\frac{2\pi}{a}}\;e^{-2\pi^2k^2/a}.$$

Hence

$$P(c)=\sqrt{\frac{2\pi}{a}}\left[1+2\sum_{k\ge1}e^{-2\pi^2k^2/a}\cos2\pi kc\right].$$

With $\sigma^2=1/a$ and $q=e^{-2\pi^2\sigma^2}$, the derivatives of $\ln\Xi$ are, to first order in $q$,

$$\bar z=c-4\pi\sigma^2q\sin2\pi c,\qquad V=\sigma^2-8\pi^2\sigma^4q\cos2\pi c .$$

In the model $q=$ 7.55 × 10⁻⁸. The amplitude of the swing is 7.88 × 10⁻⁷ in the mean and 4.11 × 10⁻⁶ in the variance. The averages therefore serve as values at each $\lambda$.

### The Gaussian shape

The moment generating function of the distribution is

$$\overline{e^{tz}}=\frac{\Xi(\lambda+t)}{\Xi(\lambda)}=e^{ct+\sigma^2t^2/2}\;\frac{P(c+t\sigma^2)}{P(c)} .$$

The exponential is the generating function of a Gaussian with mean $c$ and variance $\sigma^2$. For every real $t$ the remaining factor lies between $(1-\varepsilon)/(1+\varepsilon)$ and its inverse, where

$$\varepsilon=2\sum_{k\ge1}e^{-2\pi^2k^2\sigma^2}$$

is taken to be below one. So the second route also gives the Gaussian, with the same centre and width as the first.

## Check against the direct sum

I now sum the weights $e^{Lz-E_z/T}$ of the curved model ladder over the states from $0$ to $Z$. For this ladder

$$E_z=A_0z+\frac{A_1}{2}z(z-1)+\frac{\kappa}{12}z(z-1)(2z-1).$$

| Quantity | Direct sum | Boxed result |
|---|---|---|
| Mean charge | 13.8911 | 13.9067 |
| Variance | 0.83193 | 0.83079 |
| Fraction at $z=12$ | 0.0518 | 0.0491 |
| Fraction at $z=13$ | 0.268 | 0.267 |
| Fraction at $z=14$ | 0.435 | 0.435 |
| Fraction at $z=15$ | 0.211 | 0.213 |
| Fraction at $z=16$ | 0.0291 | 0.0313 |

The last column uses $p_z=(2\pi\sigma^2)^{-1/2}\exp[-(z-\bar z)^2/2\sigma^2]$. Half the sum of the absolute differences over all charge states is 0.00441. With the curvature shift from Route 1 the predicted mean becomes 13.8911.

The two routes together also give the curvature correction to the variance. The weight $e^{Lz-E_z/T}$ contains $L$ as the factor of $z$ for any ladder, so $V=d\bar z/dL$ holds for the curved one too. From $I(z_*)=TL$ I have $dz_*/dL=T/D$, and from $D=I'(z_*)$ I have $dD/dL=\kappa T/D$. Differentiating

$$\bar z=z_*+\frac12+\frac{\kappa}{24D}-\frac{\kappa T}{2D^2}$$

gives

$$V=\frac TD\left[1+\frac{\kappa^2T}{D^3}-\frac{\kappa^2}{24D^2}\right].$$

Reversing the signs of both $x$ and $\kappa$ leaves $\phi$ unchanged. The shift of the mean is therefore odd in $\kappa$, its next term is of third order, and the variance is complete to second order. In the model this formula gives 0.83193, to be compared with the direct sum in the table.

## What follows for density and temperature

At fixed $T$ and $G$, $dL=-d\ln n_e$, so

$$\frac{\partial\bar z}{\partial\ln n_e}=-V .$$

A broad charge distribution is one whose mean moves readily with density.

If the density $n_i$ is prescribed instead, neutrality requires $n_e=\bar zn_i$. In the model $n_i=$ 7.20 × 10¹⁷ cm$^{-3}$. From $d\ln n_e=d\ln n_i+d\bar z/\bar z$ I get

$$\frac{\partial\bar z}{\partial\ln n_i}=-\frac{V}{1+V/\bar z}.$$

This response is weaker, because a falling mean charge also lowers the electron density. Its value in the model is −0.785. The variance of the $p_z$ themselves remains $V$, since it is evaluated at the electron density that the plasma has.

For temperature I differentiate $I(z_*)=TL$ at fixed $n_e$ and $G$. Since $\Lambda^{-3}\propto T^{3/2}$, $dL/d\ln T=\frac32$, and

$$\frac{\partial z_*}{\partial\ln T}=\frac{T}{D}\left(L+\frac32\right).$$

In the model this is 11.1. The factor $L+\frac32$ makes the centre respond more strongly to a relative change of temperature than to the same relative change of electron density.

## What each route assumes

**Both routes.** Local thermodynamic equilibrium holds at one temperature. The free electrons are a classical ideal gas, $n_e\Lambda^3\ll1$. The ions are independent of one another apart from the electron density they share. Any lowering of the ionisation energies by the plasma has to be contained in $I(z)$ already. The ladder rises through $z_*$, and $z_*$ lies many standard deviations from both ends of the ladder.

**The ratio $G$.** Both routes take it as constant. If it varies smoothly with $z$, Route 1 still works with

$$u(z)=\ln\frac{2}{n_e\Lambda^3}+\ln G(z)-\frac{I(z)}{T}.$$

The centre then follows from $u(z_*)=0$, and the width from the slope of $u$:

$$\sigma^2=\left[\frac{I'(z_*)}{T}-\frac{d\ln G}{dz}\Big|_{z_*}\right]^{-1},$$

provided the bracket is positive. A ratio that grows with $z$ broadens the distribution.

**Route 1 alone.** It takes the Saha equation as its starting point. It needs a ladder smooth enough for a quadratic expansion over the populated states, with $\kappa\sigma^3/6T\ll1$. It replaces sums over charge states by integrals, which requires $q\ll1$, a condition that Route 2 supplies. In return it handles curvature.

**Route 2 alone.** It takes the Gibbs distribution and the chemical potential of the electron gas as its starting point. It needs a straight ladder over the populated states and extends that ladder to all integers. It does not need a broad distribution for the averages $\langle\bar z\rangle$ and $\langle V\rangle$. It needs $q\ll1$ when these averages are to stand for the mean and variance at one given density and temperature.